# How the Surface-Diffusion Instability of a Stressed Solid Scales with Stress

## The system

A solid fills the region $z<h(x,t)$. While its surface is flat it carries a uniform in-plane stress $\sigma_{xx}=\sigma$; a uniform $\sigma_{yy}$ may also be present. All other base stresses vanish and no load acts on the surface. The solid is linear elastic and isotropic, with Young modulus $E$ and Poisson ratio $\nu$. Its surface energy $\gamma$ per area depends on neither orientation nor strain.

Atoms move along the surface with diffusivity $D$ and areal density $c$; each has volume $\Omega$. There is no deposition. Tension is positive, and

$$E'=\frac{E}{1-\nu^2},\qquad K=\frac{Dc\,\Omega^2}{k_BT}.$$

The surface is given the ripple $h=a\cos kx$ with $k>0$ and $ka\ll1$. Ridges run along $y$, and the ripple adds no strain in that direction (plane strain). Work to first order in $a$ unless an energy is asked for.

## Part (a): stress at the rippled surface

**Question.** Find the stress $\sigma_{xx}$ along the surface. Is it larger at crests or at troughs?

**Model answer.** Write the total stress as the base stress plus an increment $s_{ij}$ of order $a$. The outward normal is $(-h',1)$ to first order, with components along $x$ and $z$. The two components of the traction must vanish:

$$-h'\sigma+s_{xz}=0,\qquad s_{zz}=0 .$$

Terms such as $h's_{xz}$ are of second order and have been dropped. For the same reason the conditions may be imposed at $z=0$:

$$s_{xz}(x,0)=\sigma h'=-\sigma ka\sin kx,\qquad s_{zz}(x,0)=0 .$$

Equilibrium without body forces is satisfied by an Airy function $\varphi$ with

$$s_{xx}=\varphi_{zz},\qquad s_{zz}=\varphi_{xx},\qquad s_{xz}=-\varphi_{xz}.$$

Compatibility of the strains then requires $\nabla^4\varphi=0$. The solution with the period of the ripple that decays into the solid is

$$\varphi=(A+Bz)e^{kz}\cos kx .$$

Indeed $\nabla^2\varphi=2kBe^{kz}\cos kx$, whose Laplacian is zero.

At $z=0$, $s_{zz}=-k^2A\cos kx$, so $A=0$. With $A=0$, $\varphi_{xz}=-kB(1+kz)e^{kz}\sin kx$, so at the surface $s_{xz}=kB\sin kx$. Comparison with the required shear gives $B=-\sigma a$. Hence

$$s_{xx}=B(2k+k^2z)e^{kz}\cos kx,$$

and at the surface

$$\sigma_{xx}=\sigma(1-2ka\cos kx).$$

The magnitude of the stress is lower at crests and higher at troughs, whatever the sign of $\sigma$. A crest is free to expand or contract sideways, while a trough acts as a shallow notch.

The factor 2 can be checked without the Airy function, by minimizing the elastic energy in the actual wavy domain. For $k=0.01$ nm$^{-1}$ and $a=0.1$ nm this gives a factor of 2.00000.

## Part (b): elastic energy and film thickness

**Question.** Find the ripple in the elastic energy density $w$ at the surface. Then find the wavenumber below which a ripple lowers the total energy. Do the results change if the stressed material is a film on an unstressed substrate with the same elastic constants?

**Model answer.** In plane strain the increment $e_{yy}$ vanishes. Since $s_{zz}=0$ at the surface, Hooke's law gives $s_{yy}=\nu s_{xx}$ there, and

$$e_{xx}=\frac{s_{xx}-\nu s_{yy}}{E}=\frac{(1-\nu^2)s_{xx}}{E}=\frac{s_{xx}}{E'} .$$

The energy density changes by stress times strain increment. The base stress has only $xx$ and $yy$ components, and $e_{yy}=0$, so

$$\delta w=\sigma e_{xx}=-\frac{2\sigma^2}{E'}\,ka\cos kx .$$

The stress $\sigma_{yy}$ does no work, so uniaxial and equibiaxial loading give the same result. The square of $\sigma$ makes tension and compression equivalent.

Now let the amplitude grow by $da$. Material of thickness $\cos kx\,da$ is added, and removed where this is negative. Each added volume element brings the energy density $w$ of the surface where it is placed. The accompanying elastic relaxation costs nothing to first order, because the body is in equilibrium and its surface is free of load. Averaging over a period, with $\langle\cos^2kx\rangle=1/2$,

$$\frac{dU_{\rm el}}{da}=\langle\delta w\cos kx\rangle=-\frac{\sigma^2ka}{E'},\qquad U_{\rm el}=-\frac{\sigma^2ka^2}{2E'} ,$$

per unit area. The extra surface energy per area is

$$\gamma\left\langle\sqrt{1+h'^2}-1\right\rangle\simeq\frac{\gamma}{2}\langle h'^2\rangle=\frac{\gamma k^2a^2}{4}.$$

The sum is

$$U=\frac{\gamma ka^2}{4}\left(k-\frac{2\sigma^2}{E'\gamma}\right),$$

which is negative for

$$k<k_c=\frac{2\sigma^2}{E'\gamma}.$$

Long ripples gain more elastic energy than they cost in surface; short ones do not.

For the film, consider its flat interface with the substrate. The base stress $\sigma_{xx}$ jumps there, but it exerts no traction on a plane whose normal is $z$. The increments must therefore have continuous displacement and traction across the interface, as they would inside a single solid. With equal elastic constants, the solution of part (a) satisfies this. Film thickness drops out as long as the troughs stay inside the film and $\gamma$ does not depend on thickness.

## Part (c): growth rate

**Question.** Derive the rate $s(k)$ in $h\propto e^{st}$ when matter moves by surface diffusion.

**Model answer.** An atom added to the surface brings elastic energy $\Omega w$ and changes the surface area. Varying the area per unit length in $y$ and integrating by parts gives

$$\delta\int\sqrt{1+h'^2}\,dx=\int\frac{h'\,\delta h'}{\sqrt{1+h'^2}}\,dx=\int\kappa\,\delta h\,dx,\qquad \kappa=-\frac{h''}{(1+h'^2)^{3/2}} .$$

Thus the chemical potential, up to a constant, is $\mu=\Omega(w+\gamma\kappa)$. To first order $\kappa=-h''=k^2h$, and with part (b)

$$\delta\mu=\Omega\left(\gamma k^2-\frac{2\sigma^2k}{E'}\right)h=\Omega\gamma k(k-k_c)h .$$

For $k<k_c$ the chemical potential is lower at crests than at troughs, so atoms move uphill.

The drift velocity is the mobility $D/k_BT$ times the force $-\partial\mu/\partial x$. The flux, in atoms per unit length and time, and the conservation of matter are

$$J=-\frac{Dc}{k_BT}\frac{\partial\mu}{\partial x},\qquad \frac{\partial h}{\partial t}=-\Omega\frac{\partial J}{\partial x}=\frac{Dc\,\Omega}{k_BT}\frac{\partial^2\mu}{\partial x^2}.$$

Arc length and $x$ differ only at second order in the slope. The gradient of $\mu$ is already of first order, so $D$ and $c$ take their flat-surface values. Two derivatives give $-k^2$, and therefore

$$s(k)=K\gamma k^3(k_c-k).$$

The sign of $s$ changes at the $k_c$ found from the energy. Very long ripples grow slowly, as $k^3$: one factor $k$ comes from the weaker driving force, and $k^2$ from transport over longer distances. Very short ones decay by capillarity.

## Part (d): the effect of doubling the stress

**Question.** Define the instability time $\tau$ as the e-folding time of the fastest-growing ripple, and let $\lambda$ be its wavelength. By what factors do they change when $\sigma$ is doubled at fixed $E$, $\nu$, $\gamma$, $D$, $c$, $\Omega$ and $T$?

**Model answer.** The rate vanishes at $k=0$ and $k=k_c$ and is positive between them. Its maximum is where

$$\frac{ds}{dk}=K\gamma k^2(3k_c-4k)=0,\qquad k_m=\frac{3k_c}{4}.$$

Therefore

$$\lambda=\frac{2\pi}{k_m}=\frac{8\pi}{3k_c}=\frac{4\pi E'\gamma}{3\sigma^2}.$$

The maximum rate is

$$s_m=K\gamma\left(\frac{3k_c}{4}\right)^3\frac{k_c}{4}=\frac{27}{256}K\gamma k_c^4 .$$

Inserting $k_c^4=16\sigma^8/(E'^4\gamma^4)$,

$$\tau=\frac1{s_m}=\frac{256}{27K\gamma k_c^4}=\frac{16E'^4\gamma^3}{27K\sigma^8}.$$

With everything but $\sigma$ fixed,

$$\frac{\lambda(2\sigma)}{\lambda(\sigma)}=2^{-2}=\frac14,\qquad \frac{\tau(2\sigma)}{\tau(\sigma)}=2^{-8}=\frac1{256}.$$

The wavelength is divided by four and the time by 256. The 256 in the prefactor of $s_m$ comes from $4^4$ in locating the maximum and cancels in this ratio.

To see where the eighth power comes from, eliminate $k_c=8\pi/(3\lambda)$:

$$\tau=\frac{256}{27K\gamma}\left(\frac{3\lambda}{8\pi}\right)^4=\frac{3\lambda^4}{16\pi^4K\gamma}.$$

Stress enters the time through the wavelength, and surface diffusion makes the time proportional to its fourth power. A wavelength four times shorter gives $4^4=256$.

## Part (e): what the factor does not cover

**Question.** (i) After the stress is doubled, how much faster does the *old* fastest wavelength grow? (ii) Replace surface diffusion by exchange with a vapour in equilibrium with the flat stressed surface, $\partial h/\partial t=-L\,\delta\mu/\Omega$ with fixed $L>0$. What are the two factors now? (iii) Does the time to reach a given roughness also fall by 256?

**Model answer.** (i) Hold $k=3k_c/4$, where $k_c$ is the value before doubling. Doubling replaces $k_c$ by $4k_c$, and the prefactor $K\gamma k^3$ is unchanged:

$$\frac{s_{\rm new}}{s_{\rm old}}=\frac{4k_c-\tfrac34k_c}{k_c-\tfrac34k_c}=\frac{13/4}{1/4}=13 .$$

The remaining factor, $256/13\approx20$, comes from moving to the new fastest wavelength. A surface that keeps an imposed ripple of this old period would show the factor 13, not 256.

(ii) The expression for $\delta\mu$ gives $s=L\gamma k(k_c-k)$. The derivative $L\gamma(k_c-2k)$ vanishes at $k=k_c/2$, where $s=L\gamma k_c^2/4\propto\sigma^4$. The wavelength $4\pi/k_c$ is again divided by four, but the time only by $2^4=16$. The wavelength factor is the same for both mechanisms; the time factor depends on how matter moves.

(iii) In the linear regime the fastest ripple grows from $a_0$ to $a_f$ in the time

$$t=\tau\ln\frac{a_f}{a_0}.$$

This falls by 256 if both amplitudes are the same in the two cases. If the end point is instead a fixed *slope* $k_ma_f$, the final amplitude after doubling is $a_f/4$, and

$$\frac{t(2\sigma)}{t(\sigma)}=\frac1{256}\left[1-\frac{\ln4}{\ln(a_f/a_0)}\right],$$

provided $a_f>4a_0$. The time then falls by more than 256. A starting roughness that differs between the two wavelengths also alters the logarithm.

## Part (f): a silicon-germanium film

**Question.** A silicon-rich silicon-germanium film on silicon (001) is annealed at 900 K. Take these rough typical values: $E=130$ GPa, $\nu=0.28$, $\gamma=1.2$ J/m$^2$, $D=10^{-10}$ cm$^2$/s, $c=6.8$ nm$^{-2}$, $\Omega=0.020$ nm$^3$. Find $\lambda$ and $\tau$ for stress magnitudes of 1 and 2 GPa, and judge the main approximations.

**Model answer.** Use nm, GPa and s, in which 1 J/m$^2$ is 1 GPa nm. Then $k_BT=0.01243$ GPa nm$^3$ and $D=10^4$ nm$^2$/s, so

$$E'=\frac{130}{1-0.28^2}=141.1\ \text{GPa},\qquad K=\frac{10^4\times6.8\times0.020^2}{0.01243}\simeq2189\ \frac{\text{nm}^3}{\text{GPa s}}.$$

At 1 GPa,

$$k_c=\frac{2\times1^2}{141.1\times1.2}=0.01182\ \text{nm}^{-1},\qquad \lambda=\frac{8\pi}{3k_c}\simeq709\ \text{nm},$$

$$\tau=\frac{256}{27\times2189\times1.2\times(0.01182)^4}\simeq1.85\times10^5\ \text{s}\simeq51\ \text{h}.$$

At 2 GPa, $\lambda\simeq177$ nm and $\tau\simeq724$ s, about 12 minutes. Growth from 0.1 to 1 nm takes $\tau\ln10$: 118 h at the lower stress and 0.46 h at the higher. The slope $k_ma$ at 1 nm is 0.009 and 0.035 respectively, so small-slope theory still applies.

These numbers can be tested without the formula for $s(k)$. The elastic energy is minimized in the wavy domain, $\mu$ is evaluated with full curvature and arc length, and the fastest mode is sought numerically. With $a=0.1$ nm, doubling the stress then divides the wavelength by 3.9996 and the time by 255.94. The small departures from 4 and 256 reflect both the finite slope and the use of a single harmonic in $x$ for the trial displacements; each has an effect of relative order $(ka)^2$.

**Comparison with a real film.** The equibiaxial misfit strain is $\sigma(1-\nu)/E$ in magnitude, or 0.55% and 1.11%. For a silicon-germanium mismatch of roughly 4.2%, the germanium fractions are about 0.13 and 0.26, within the range of real alloy films. Two such films differ in more than stress: composition also changes $D$, $\gamma$ and the elastic constants, which are held fixed here. The surface diffusivity is uncertain by orders of magnitude, and the absolute times inherit that uncertainty in full. The wavelengths do not contain $D$. Faceting, wetting of the substrate and segregation of germanium are left out, and any of them can change the behaviour qualitatively.

**Cubic elasticity.** With rough silicon constants $C_{11},C_{12},C_{44}=166,64,80$ GPa, numerical relaxation gives an elastic driving term 0.864 times the isotropic one for a ripple wavevector along [100], and 0.778 times along [110]. Since $k_c$ scales with this term and $s_m$ with $k_c^4$, the rates are multiplied by 0.557 and 0.365. Of these two directions, [100] is the faster. Its wavelength is longer than the isotropic value by $1/0.864\simeq1.16$ and its time by $1/0.557\simeq1.8$. The factor on doubling the stress is unaffected: the numerical value for [100] is 255.97.

**Misfit dislocations.** Dislocations can relieve the stress that drives the ripple. Take two crossed arrays with $\rho$ lines per unit length each, Burgers length $b=0.384$ nm at 60° to the line, and relieved strain $\rho b/2$. For film thickness $H$ and misfit strain magnitude $\epsilon$, the energy per area is

$$\frac{E}{1-\nu}H\left(\epsilon-\frac{\rho b}{2}\right)^2+2\rho W,\qquad W=\frac{Eb^2(1-\nu/4)}{8\pi(1-\nu^2)}\left(\ln\frac Hb+1\right),$$

where $W$ is the usual elastic line energy with an estimated core term. The first dislocations pay when the derivative at $\rho=0$ vanishes, $EH\epsilon b/(1-\nu)=2W$, or

$$H=\frac{b(1-\nu/4)}{4\pi(1+\nu)\epsilon}\left(\ln\frac Hb+1\right).$$

This gives about 20 nm at 1 GPa and 8 nm at 2 GPa. Thinner films are stable against such dislocations in this estimate. Thicker ones may relax, although slow nucleation can delay it. The consequence is severe: if relaxation halves the stress, $\tau$ rises by 256. For a film thicker than these values, the times found above therefore hold only if little relaxation occurs during the anneal.

**Stress-dependent diffusivity.** Suppose stress changes $D$ by $\exp(\pm\sigma V/k_BT)$, with an assumed activation volume $V=0.1\,\Omega$. Going from 1 to 2 GPa changes $D$ by

$$\exp\left(\frac{0.1\times1\times0.020}{0.01243}\right)\simeq1.17 .$$

The time then falls by about 300 if stress speeds diffusion, or about 220 if it slows it. Unlike cubic elasticity, this breaks the factor 256 itself, because $D$ is no longer fixed.

**Surface stiffness and temperature.** If $\gamma$ depends on orientation, the coefficient of curvature in $\mu$ is the surface stiffness, not $\gamma$. A stiffness 30% above $\gamma$ lengthens $\lambda$ by 1.30 and $\tau$ by $1.30^3\simeq2.2$, at either stress. An anneal 10 K hotter, with an assumed diffusion barrier of 1 eV, raises the rate by about 14%. Comparing two stresses therefore requires the same temperature to within a few kelvin if the time ratio is to be read to better than ten percent.

The remaining intermediate values are in the numerical output.

## Values computed for the example and the checks

```
Young modulus = 130 GPa; Poisson ratio = 0.28
plane-strain modulus = 141.1 GPa
surface energy = 1.2 J/m2; temperature = 900 K
surface diffusivity = 1.0e-10 cm2/s
site density = 6.8 nm^-2
atomic volume = 0.020 nm3; kT = 0.01243 GPa nm3
mobility K = 2189.0 nm3/(GPa s)
test ripple amplitude = 0.1 nm
surface stress factor (numerical) = 2.00000
--- stress magnitude = 1.0 GPa
misfit strain magnitude = 0.554 percent
Ge fraction (4.2 percent Si-Ge misfit) = 0.13
critical wavenumber = 0.01182 nm^-1
critical wavelength = 531.8 nm
fastest wavenumber, formula = 0.00886 nm^-1
fastest wavelength, formula = 709.0 nm
fastest wavelength, numerical = 709.0 nm
e-folding time, formula = 1.852e+05 s = 51.4 h
e-folding time, numerical = 1.852e+05 s
growth time 0.1 to 1 nm = 118 h
slope k*a at 1 nm amplitude = 0.0089
dislocation thickness = 19.8 nm
--- stress magnitude = 2.0 GPa
misfit strain magnitude = 1.108 percent
Ge fraction (4.2 percent Si-Ge misfit) = 0.26
critical wavenumber = 0.04726 nm^-1
critical wavelength = 132.9 nm
fastest wavenumber, formula = 0.03545 nm^-1
fastest wavelength, formula = 177.3 nm
fastest wavelength, numerical = 177.3 nm
e-folding time, formula = 723.5 s = 0.201 h
e-folding time, numerical = 723.7 s
growth time 0.1 to 1 nm = 0.463 h
slope k*a at 1 nm amplitude = 0.0354
dislocation thickness = 8.1 nm
--- effect of doubling the stress (numerical)
wavelength divided by = 3.9996
time divided by = 255.94
old fastest wavelength: rate times = 13.000
evaporation kinetics: time divided by = 15.999
evaporation kinetics: wavelength divided by = 4.000
cubic [100]: time divided by = 255.97
--- neglected effects
cubic C11, C12, C44 = 166, 64, 80 GPa
cubic/isotropic drive [100] = 0.864; rate ratio = 0.557
cubic/isotropic drive [110] = 0.778; rate ratio = 0.365
diffusivity change on doubling, 0.1 Omega = 1.175
time factor then = 218 to 301
30 percent stiffer surface: wavelength x 1.30, time x 2.20
10 K hotter, 1 eV barrier: rate x 1.140
```
